\section*{Screened-Coulomb resistivity of Mg, Si and Zn in Al: inferring the screening wave number}

\subsection*{Statement}

A free-electron model of Al has assumed valence $Z=$ 3, electron density $n$, Fermi wave number $k_F=(3\pi^2n)^{1/3}$ and Fermi energy $E_F=\hbar^2k_F^2/2m$, where $m$ is the free-electron mass. A solute with valence difference $\Delta Z$ (solute minus host) gives an electron of charge $-e$ the potential energy
\begin{equation}
V(r)=-\frac{\Delta Z\,e^2}{4\pi\varepsilon_0 r}\,e^{-qr}.
\label{pot}
\end{equation}
This has the Thomas--Fermi form, with $q$ left free. In the first Born approximation the transport cross-section is
\begin{equation}
\sigma_{\rm tr}=2\pi\left(\frac{\Delta Z\,e^2}{8\pi\varepsilon_0E_F}\right)^2G(y),\qquad
G(y)=\ln\!\left(1+\frac1y\right)-\frac1{1+y},\qquad y=\left(\frac{q}{2k_F}\right)^2.
\label{sigma}
\end{equation}
Let the solutes scatter independently, with atomic fraction $c$ so small that $n$ keeps its host value, and let solute-independent scattering add a constant $\rho_0$. Then
\begin{equation}
\rho=\rho_0+c\,(\Delta Z)^2\rho_*G(y),\qquad
\rho_*=\frac{2\hbar}{3\pi Ze^2a_0^2n},
\label{rho}
\end{equation}
where $a_0$ is the Bohr radius. The solute term is the quadratic part of the Linde--Norbury rule and is independent of the sign of $\Delta Z$.

For $|\Delta Z|=1$, a measured slope $s=d\rho/dc$ with standard error $\sigma_s$ determines $q$ and, to first order, its standard error:
\begin{equation}
G(y)=\frac{s}{\rho_*},\qquad q=2k_F\sqrt y,\qquad
\frac{\sigma_q}{q}=\frac{(1+y)^2G(y)}{2}\,\frac{\sigma_s}{s}.
\label{inverse}
\end{equation}

\subsection*{Problem}

The readings below were made for this exercise and rounded as data are. Their errors are independent, with standard deviation 0.04 n$\Omega$\,m; the concentrations are taken as error-free. The model assigns valence 2 to Mg and Zn and 4 to Si. Its electron density is assumed to be 180 nm$^{-3}$. Find $\rho_0$ and $q$.

\begin{center}
\begin{tabular}{lrrr}
Solute & $\Delta Z$ & $c$ (at.\%) & $\rho$ (n$\Omega$\,m)\\ \hline
Mg & $-1$ & 0.2 & 1.21\\
Mg & $-1$ & 0.8 & 3.84\\
Si & $+1$ & 0.4 & 2.05\\
Si & $+1$ & 1.0 & 4.79\\
Zn & $-1$ & 0.6 & 2.98\\
Zn & $-1$ & 1.2 & 5.65
\end{tabular}
\end{center}

\subsection*{Solution}

Since $(\Delta Z)^2=1$ in every row, one straight line serves all six samples. With means $\bar c,\bar\rho$ and $D=\sum_i(c_i-\bar c)^2$, least squares gives
\begin{equation}
s=\frac1D\sum_i(c_i-\bar c)\rho_i,\qquad \rho_0=\bar\rho-s\bar c.
\label{fit}
\end{equation}
The slope is 4.47 $\pm$ 0.05 n$\Omega$\,m per at.\%, and $\rho_0$ is 0.29 $\pm$ 0.04 n$\Omega$\,m. The largest residual is 0.74 times the reading error, so the Si readings share the line of Mg and Zn within that error.

The density gives $k_F=$ 17.5 nm$^{-1}$ and $\rho_*=$ 5.77 n$\Omega$\,m per at.\%. Equation \eqref{inverse} then yields $y=$ 0.264 and
\[
q=17.95\pm0.12\ \mathrm{nm}^{-1}.
\]

Linear Thomas--Fermi theory instead fixes $q_{\rm TF}^2=3ne^2/(2\varepsilon_0E_F)$, hence $q_{\rm TF}=(2/a_0)(3na_0^3/\pi)^{1/6}=$ 20.50 nm$^{-1}$. This lies 21 standard errors above the inferred $q$. At the assumed density, the made-up readings therefore disagree with that value.

A valence-independent term $ac$ in $\rho$ would change the slope to $a+\rho_*G$. These samples cannot separate its two parts because all have $|\Delta Z|=1$; $a=0$ is a premise of the inference.

\subsection*{Proof}

\paragraph{Cross-section.} The Fourier transform of \eqref{pot} at momentum transfer $\hbar k$ is $-\Delta Z e^2/[\varepsilon_0(k^2+q^2)]$. On the Fermi sphere $k=2k_F\sin(\theta/2)$. The Born formula $d\sigma/d\Omega=(m/2\pi\hbar^2)^2|V_k|^2$, weighted with $1-\cos\theta$, becomes, with $u=\sin^2(\theta/2)$,
\begin{equation}
\sigma_{\rm tr}=2\pi\left(\frac{\Delta Z\,e^2}{8\pi\varepsilon_0E_F}\right)^2
\int_0^1\frac{u\,du}{(u+y)^2}.
\end{equation}
The integral is $G(y)$, which proves \eqref{sigma}.

\paragraph{Resistivity.} The solute scattering rate is $1/\tau=c(n/Z)(\hbar k_F/m)\sigma_{\rm tr}$. Inserting it in the Drude formula $\Delta\rho=m/(ne^2\tau)$ gives
\begin{equation}
\Delta\rho=\frac{c\,\hbar k_F}{Ze^2}\,\sigma_{\rm tr}.
\end{equation}
With $e^2/(8\pi\varepsilon_0E_F)=1/(a_0k_F^2)$ and $k_F^3=3\pi^2n$, this is the solute term of \eqref{rho}.

\paragraph{Errors of the line.} In \eqref{fit}, reading $\rho_i$ enters $s$ with weight $(c_i-\bar c)/D$. For reading error $\sigma$, the squared weights sum to $1/D$, so $\sigma_s^2=\sigma^2/D$. The covariance of $\bar\rho$ and $s$ is proportional to $\sum_i(c_i-\bar c)=0$, hence
\begin{equation}
\sigma_{\rho_0}^2=\sigma^2\left(\frac16+\frac{\bar c^2}{D}\right).
\end{equation}

\paragraph{Inversion and its error.} Differentiation gives
\begin{equation}
G'(y)=-\frac1{y(1+y)^2}<0.
\end{equation}
As $G$ falls from infinity at $y\to0$ to zero at $y\to\infty$, each $s>0$ has one solution $y$. At fixed $n$, $\delta q/q=\delta y/(2y)$ and $\delta y=\delta s/(\rho_*G')$, so
\begin{equation}
\frac{\delta q}{q}=-\frac{(1+y)^2G(y)}2\,\frac{\delta s}{s}.
\end{equation}
The magnitude gives \eqref{inverse}; the sign shows that a slope read too high makes the inferred $q$ too small.